# Thermal Sommerfeld factor for direct capture at an attractive charged centre

## Thermal enhancement of direct capture at a charged centre

A capture coefficient calculated with an undistorted plane wave is too small when the centre attracts the carrier. For a point-like, weakly absorbing centre with no other short-range potential, and the electron parameters used below, the error at 300 K is a factor of about 7.7. The temperature dependence is wrong as well, because slow carriers are concentrated at the centre more strongly than fast ones. Inserting the single energy $kT$ into the Coulomb factor removes most of the error, but at low temperature it leaves the coefficient about 11% too small. The correct prefactor requires an average over the carrier distribution.

### What is averaged

A carrier of isotropic mass $m$ and charge magnitude $e$ meets a fixed centre of opposite unit charge in a medium of permittivity $\epsilon$. Its potential energy is $V=-e^2/(4\pi\epsilon r)$. Define

$$
a=\frac{4\pi\epsilon\hbar^2}{me^2},\qquad
R=\frac{\hbar^2}{2ma^2}=\frac{me^4}{2(4\pi\epsilon)^2\hbar^2},\qquad
\theta=\frac{R}{kT}. \tag{1}
$$

In $kT$, $k$ is Boltzmann's constant; elsewhere $k$ is the wave number, with $E=\hbar^2k^2/2m=R(ka)^2$.

Represent the short-range capture process by a weak absorbing potential $-iW(r)$, with $W\ge0$. The Schrödinger equation then gives

$$
\frac{\partial|\psi|^2}{\partial t}+\nabla\cdot\mathbf j
=-\frac{2}{\hbar}W|\psi|^2. \tag{2}
$$

In a stationary state the loss rate is $(2/\hbar)\int W|\psi|^2d^3r$. If $W$ is weak and its range is much smaller than $a$ and $1/k$, the density can be taken outside the integral at $r=0$. For unit incident density the loss rate is $\sigma v$, so

$$
C(E)=\sigma v=C_0S(E),\qquad C_0=\frac{2}{\hbar}\int W\,d^3r. \tag{3}
$$

Here $S$ is the density at the centre divided by that of a plane wave with the same incident density. Apart from the weak absorption, the centre has no short-range potential in this model; the effect of one is considered under the corrections. The coefficient $C_0$ is taken to be independent of $E$ over the thermal range. It may still depend on lattice temperature, as in multiphonon capture. This treatment covers direct capture from free states; capture through shallow bound states is considered later.

### The Coulomb wave at the centre

Partial waves with angular momentum $l>0$ vanish as $r^l$, so the s wave alone supplies the central density. Write its radial part as $f=u/r$. Multiplying the radial Schrödinger equation by $-2m/\hbar^2$ gives $u''+[k^2+2/(ar)]u=0$. Since $u''=rf''+2f'$,

$$
rf''+2f'+\left(k^2r+\frac2a\right)f=0. \tag{4}
$$

Try

$$
f(r)=\int_{-1}^{1}g(t)e^{ikrt}\,dt. \tag{5}
$$

Two derivatives produce $-k^2t^2$, and $r e^{ikrt}=(ik)^{-1}\,d(e^{ikrt})/dt$. Integration by parts therefore gives

$$
r(f''+k^2f)
=-ik\int_{-1}^{1}g(1-t^2)\frac{d e^{ikrt}}{dt}dt
=ik\int_{-1}^{1}[g(1-t^2)]'e^{ikrt}dt, \tag{6}
$$

provided $g(1-t^2)$ vanishes at the endpoints. Also $2f'=\int2iktg\,e^{ikrt}dt$. This cancels the term $-2iktg$ obtained by differentiating $1-t^2$ in (6). Equation (4) is satisfied if

$$
ik(1-t^2)g'+\frac2a g=0,
\qquad \frac{g'}g=\frac{2i\eta}{1-t^2},
\qquad \eta=\frac1{ka}=\sqrt{\frac RE}. \tag{7}
$$

Hence

$$
g(t)=\left(\frac{1+t}{1-t}\right)^{i\eta}. \tag{8}
$$

Its modulus is one, so the boundary terms do vanish. The integral is finite at $r=0$, which selects the regular solution.

At the origin put $t=\tanh s$. Then $(1+t)/(1-t)=e^{2s}$ and

$$
f(0)=I=\int_{-\infty}^{\infty}\operatorname{sech}^2s\,e^{2i\eta s}ds. \tag{9}
$$

Shifting the path upward by $i\pi$ leaves $\operatorname{sech}^2s$ unchanged and multiplies the exponential by $e^{-2\pi\eta}$. The two paths enclose the pole at $s=i\pi/2$. With $s=i\pi/2+w$, the integrand near it is

$$
\left(-\frac1{w^2}+\cdots\right)e^{-\pi\eta}(1+2i\eta w+\cdots),
$$

whose residue is $-2i\eta e^{-\pi\eta}$. Thus $(1-e^{-2\pi\eta})I=4\pi\eta e^{-\pi\eta}$, or

$$
f(0)=\frac{2\pi\eta}{\sinh\pi\eta}. \tag{10}
$$

The wave must now be normalized far away. At large $r$ the integral comes from its endpoints. Near $t=1$, set $\tau=1-t$:

$$
2^{i\eta}e^{ikr}\int_0^\infty\tau^{-i\eta}e^{-ikr\tau}d\tau
=2^{i\eta}e^{ikr}\Gamma(1-i\eta)(ikr)^{-1+i\eta}. \tag{11}
$$

The integral is defined by rotating its path into the lower half-plane. Because $i^{-1+i\eta}=-ie^{-\pi\eta/2}$, its modulus is $|\Gamma(1-i\eta)|e^{-\pi\eta/2}/(kr)$. Since $g(-t)=g(t)^*$, the other endpoint gives the complex conjugate. Their sum is

$$
f\sim\frac{2|\Gamma(1+i\eta)|e^{-\pi\eta/2}}{kr}
\sin[kr+\eta\ln(2kr)+\delta_0], \tag{12}
$$

where $\delta_0$ is independent of $r$. The gamma-function reflection formula gives

$$
|\Gamma(1+i\eta)|^2
=i\eta\,\Gamma(i\eta)\Gamma(1-i\eta)
=\frac{i\eta\pi}{\sin(i\pi\eta)}
=\frac{\pi\eta}{\sinh\pi\eta}. \tag{13}
$$

For a free wave, $\eta=0$, the central value is 2 and the amplitude is $2/(kr)$. Equal incident flux means equal amplitude of the incoming part; the logarithmic phase in (12) does not affect it. Dividing by the amplitude ratio and squaring,

$$
S=\frac{(\pi\eta/\sinh\pi\eta)^2}
{(\pi\eta/\sinh\pi\eta)e^{-\pi\eta}}
=\frac{2\pi\eta}{1-e^{-2\pi\eta}}. \tag{14}
$$

For a fast carrier $\eta\to0$ and $S\to1$. For a slow one $S\simeq2\pi\sqrt{R/E}$: the density at the centre varies inversely with the incident speed.

### The Maxwell average

For a non-degenerate gas the density of states contributes $\sqrt E$ and the occupation contributes $e^{-E/kT}$. With $x=E/kT$ and $\int_0^\infty\sqrt x e^{-x}dx=\sqrt\pi/2$,

$$
\langle S\rangle=\frac2{\sqrt\pi}\int_0^\infty\sqrt x\,e^{-x}S(x)\,dx,
\qquad \eta=\sqrt{\theta/x}. \tag{15}
$$

Let $z=2\pi\sqrt{\theta/x}$ and use

$$
\frac1{1-e^{-z}}=1+\frac1{e^z-1}. \tag{16}
$$

The factor $x^{-1/2}$ in $z$ cancels $\sqrt x$ in (15), so

$$
\begin{aligned}
\langle S\rangle
&=\frac2{\sqrt\pi}\,2\pi\sqrt\theta
\int_0^\infty e^{-x}\left(1+\frac1{e^z-1}\right)dx\\
&=4\sqrt{\pi\theta}\,[1+\delta(\theta)],
\end{aligned} \tag{17}
$$

$$
\delta(\theta)=\int_0^\infty
\frac{e^{-x}}{\exp(2\pi\sqrt{\theta/x})-1}\,dx. \tag{18}
$$

When $\theta\to\infty$, $\delta\to0$, and

$$
\boxed{\langle S\rangle\simeq4\sqrt{\frac{\pi R}{kT}}\qquad(kT\ll R).} \tag{19}
$$

This is $2/\sqrt\pi\simeq1.13$ times the low-energy form of $S$ evaluated at $E=kT$. Since $\delta>0$, (19) lies below the full average.

### How low must the temperature be?

For large $\theta$, replace $1/(e^z-1)$ by $e^{-z}$ and define $b=\pi\sqrt\theta$. The exponent in (18) becomes $-\phi$, where $\phi=x+2bx^{-1/2}$. Its minimum satisfies

$$
\phi'=1-bx^{-3/2}=0,\quad x_0=b^{2/3},\quad
\phi(x_0)=3b^{2/3},\quad \phi''(x_0)=\tfrac32b^{-2/3}. \tag{20}
$$

The Gaussian integral about this point contributes $\sqrt{2\pi/\phi''}$, giving

$$
\delta\simeq\sqrt{\frac{4\pi}{3}}\;b^{1/3}\exp(-3b^{2/3}). \tag{21}
$$

The correction falls faster than any power of $kT/R$. Numerical integration of (18) gives $\delta=0.53\%$ at $kT=R$ and $0.0004\%$ at $kT=R/10$. Equation (19) is therefore useful well outside the strict low-temperature limit.

It fails when $kT\gg R$. To obtain that limit, write

$$
S=\frac z2+\frac z2\coth\frac z2,
\qquad
w\coth w=1+2w^2\sum_{j=1}^\infty\frac1{j^2\pi^2+w^2}. \tag{22}
$$

Since $\sum j^{-2}=\pi^2/6$, the second expression lies between 1 and $1+w^2/3$. Thus $S-1-z/2$ lies between zero and $z^2/12$. The Maxwell averages are $\langle x^{-1/2}\rangle=2/\sqrt\pi$ and $\langle x^{-1}\rangle=2$. Consequently,

$$
\langle S\rangle=1+2\sqrt{\pi\theta}+O(\theta),
\qquad \theta\ll1, \tag{23}
$$

with a remainder between zero and $2\pi^2\theta/3$. The average tends to one, whereas (19) tends incorrectly to zero. At $R/kT=0.1$ the full average already exceeds (19) by 15%, relative to (19).

### Electrons in gallium nitride

Take rough values for electrons in n-type GaN, $m=0.20m_0$ and relative permittivity 9.5, at 300 K. They give $R=30.15$ meV and $a=2.51$ nm. With $kT=25.85$ meV,

$$
\theta=\frac{30.15}{25.85}=1.166,\qquad
4\sqrt{\pi(1.166)}=7.66. \tag{24}
$$

The full average is 7.69, so $\delta=0.38\%$; the estimate (21) gives 0.35%. Direct integration of the radial equation, without (14), also gives 7.69.

Choose $C_0=1.0\times10^{-9}$ cm³/s, which does not represent a particular defect. Then

$$
C=7.69\times10^{-9}\ \mathrm{cm^3/s},\qquad
\frac C{\langle v\rangle}
=\frac{7.69\times10^{-9}}{2.41\times10^7}
=3.19\times10^{-16}\ \mathrm{cm^2}. \tag{25}
$$

For a chosen density of $10^{16}$ cm⁻³ empty centres, the initial capture time is $1/(10^{16}\times7.69\times10^{-9})$ s, or 13 ns. This trap density is high for good epitaxial material; the time varies inversely with it.

With $C_0$, $m$ and $\epsilon$ held fixed, the averages are:

| $T$ (K) | $R/kT$ | Equation (19) | Full average |
|---:|---:|---:|---:|
| 77 | 4.54 | 15.11 | 15.11 |
| 150 | 2.33 | 10.83 | 10.84 |
| 300 | 1.17 | 7.66 | 7.69 |
| 500 | 0.70 | 5.93 | 5.99 |

In the regime of (19), $C\propto C_0T^{-1/2}$. The cross-section defined by $C/\langle v\rangle$ varies as $C_0/T$, because $\langle v\rangle\propto T^{1/2}$. A thermally activated $C_0$ can overcome either decrease.

### Corrections to the model

**Short-range potential.** A deep level needs a strongly attractive core, which also distorts the free wave. The capture coefficient is then no longer the product of $S$ and a coefficient calculated for the core alone. As an illustration, take a Gaussian well proportional to $e^{-r^2/c^2}$ with $c=0.20$ nm, and weight the density with the same Gaussian. Without the well, radial integration at 300 K gives a Coulomb enhancement of 6.4. If the well is adjusted to bind a level 0.5, 1 or 2 eV deep in the presence of the Coulomb tail, adding that tail to the same well multiplies the core density by only 0.53, 1.4 or 2.3. This comparison also moves the level: without the tail these wells bind only 0.07, 0.42 and 1.27 eV deep, and the first already raises the core density by a factor of 31, against 16 with the tail. If the well without the tail is instead deepened until its level lies at the same depth, the factors are 3.0, 3.4 and 3.7. Both sets lie well below 7.7. The factor 7.7 should therefore not be applied to a $C_0$ calculated with a wave already distorted by such a core. The energy dependence is more robust: in these three examples the core density with the tail present is proportional to $S(E)$ to within about 11% between $0.1kT$ and $3kT$, so the core mainly changes the prefactor. The factors themselves are only illustrative. The wells are 15 to 21 eV deep, too deep for a single effective mass to be valid inside them, and the fixed-well factor depends on their width: for the 0.5 eV level it runs from 0.35 at $c=0.15$ nm to about 0.8 at $c=0.30$ nm, while at equal level depth it stays between 2.9 and 3.0. For a real deep level, the core and the Coulomb tail must be treated together.

**Finite core.** Equation (4) at $r=0$ gives $f'(0)=-f(0)/a$, so the density near the centre is approximately $|f(0)|^2(1-2r/a)$. In a sphere of radius $r_c$ the mean radius is $3r_c/4$. For $r_c=0.20$ nm this predicts a density ratio of $1-1.5(0.20/2.51)=0.88$. Averaging the full zero-energy wave gives 0.89, an 11% reduction. A numerical test of (3) with a much smaller absorbing core, at $k=1/a$, gave an enhancement of 6.22, against $S=6.29$ for a point.

**Screening and degeneracy.** At a carrier density of $10^{16}$ cm⁻³ the Debye length is 36.8 nm. Replacing the Coulomb potential by its exponentially screened form changes the average by less than 0.1%. Fermi statistics lower it by about 0.07%, estimated from the low-energy form of $S$.

**Material parameters.** A relative permittivity of 10.4 lowers the average to 7.0, while a mass of $0.22m_0$ raises it to 8.1. The polar lattice needs separate care. If it responds linearly, displacing its oscillators to their equilibrium positions around the fixed charge leaves the electron in the static potential at every distance where the continuum description holds. What remains is the electron's own coupling to the phonons. When this is weak, it multiplies the mass of a slow electron by about

$$
1+\frac{\alpha}{6},\qquad
\alpha=\left(\frac{9.5}{5.3}-1\right)\sqrt{\frac{R}{\hbar\omega}}\simeq0.46, \tag{26}
$$

where 5.3 is a rough high-frequency permittivity and $\hbar\omega\simeq91$ meV is the optical phonon energy. If $0.20m_0$ is the mass without this coupling, the average rises to 8.0, or by about 4%; a measured low-frequency mass already contains the correction. Changes in the electron's phonon cloud close to the centre are not included. The output also lists 10.70 for a potential in which half of the lattice screening is lost within the polaron length, 1.45 nm. That form does not describe a fixed charge, and the value is not used here. The three digits in (24) describe the model, not the accuracy expected for GaN.

**Electric field.** In a field $F$, the potential energy on the downhill side is $-c/r-eFr$, with $c=e^2/(4\pi\epsilon)$. Its maximum, at $r=\sqrt{c/(eF)}$, lies $2\sqrt{ceF}$ below the zero-field edge. This lowering equals $kT$ at 0.011 MV/cm and reaches 78 meV at 0.1 MV/cm. At about 0.01 MV/cm a carrier also gains roughly $kT$ over the mean free path of 27 nm estimated below, so the Maxwell average at the lattice temperature is no longer reliable. The result therefore belongs to nearly neutral, low-field material. Depletion regions of GaN devices can have much larger fields; the capture coefficient there has not been calculated here.

**Transport.** Drift towards the centre can supply carriers at a rate per unit density $4\pi r^2\mu e/(4\pi\epsilon r^2)=e\mu/\epsilon$. For a rough mobility of 1000 cm²/Vs this is $1.9\times10^{-4}$ cm³/s. The formula requires frequent collisions near the centre, but here the mean free path, about 27 nm, exceeds the 5.9 nm radius $r_T$ at which the attraction equals $kT$. Entering this radius is also not the same as reaching the core. For short-range capture from the s wave, conservation of flux limits the cross-section to $\pi/k^2$. The corresponding thermal coefficient is $\pi\langle v/k^2\rangle=5.6\times10^{-6}$ cm³/s. This is far above $C$, so the supply of carriers does not limit this example.

### Capture through shallow states

The Coulomb potential also has bound states, which can supply carriers to the deep level. Their largest effect on the scale of this model is found by supposing that they remain in equilibrium with the band.

For an s state of principal number $\nu$, the energy is $-R/\nu^2$. Its central density follows from two identities. Multiplying the radial equation by $2u'$ and integrating gives $u'(0)^2=(2/a)\langle r^{-2}\rangle$. Differentiating the hydrogenic energy $-R/(n_r+l+1)^2$ with respect to $l$ at fixed $n_r$, and equating the result to the mean derivative of the centrifugal energy $Ra^2l(l+1)/r^2$, gives $\langle r^{-2}\rangle=2/(\nu^3a^2)$ at $l=0$. Hence

$$
|\psi_\nu(0)|^2=\frac{u'(0)^2}{4\pi}=\frac1{\pi\nu^3a^3}. \tag{27}
$$

For free-carrier density $n$, the occupation summed over two spins is $n\lambda^3e^{\theta/\nu^2}$ when it is small, where $\lambda^2=2\pi\hbar^2/(mkT)=4\pi\theta a^2$. Multiplying by (27), summing and dividing by $n$ gives the additional density factor

$$
B=8\sqrt\pi\,\theta^{3/2}
\sum_{\nu=1}^\infty\frac{e^{\theta/\nu^2}}{\nu^3}. \tag{28}
$$

At 300 K, $B=61.8$, so free and bound states together give 69.5. Diagonalization of the Coulomb problem in a large sphere gives the same total. The bound part is eight times the direct enhancement. These values are for an unscreened centre. Exponential screening with the Debye length of 36.8 nm raises the shallow levels and lowers the total to about 60, a reduction of 14%, although it hardly changes the direct part.

This does not make 69.5 a predicted capture factor. It requires shallow states to refill faster than they lose carriers to the deep level, and it assumes the same short-range capture strength from bound and free states. A real core also changes the lowest s states. The comparison does show that (19) must not be identified with the total capture rate unless the shallow-state channel is negligible or is added separately. The numerical output follows.

## Numbers as computed

```
GaN electron mass (rough): 0.2 m0
static relative permittivity (rough): 9.5
temperature: 300.0 K
thermal energy kT: 25.85 meV
effective Rydberg R: 30.15 meV
effective Bohr radius a: 2.514 nm
theta = R/kT: 1.1663
4 sqrt(pi theta): 7.6567
full thermal average <S>: 7.6859
relative correction delta: 0.381 %
saddle estimate of delta: 0.352 %
<S> from radial waves: 7.6859
shift, coarser mesh and radius: 0.0001 %
largest S error in radial test: 0.0003 %
absorbing-core ratio at k=1/a: 6.2207
Coulomb factor S at k=1/a: 6.2949
chosen C0: 1.00e-09 cm3/s
enhanced C: 7.686e-09 cm3/s
mean thermal speed: 2.406e+07 cm/s
C0 / mean speed: 4.156e-17 cm2
C / mean speed: 3.194e-16 cm2
chosen empty-trap density: 1.0e+16 cm-3
capture lifetime: 13.01 ns
Temperature table: T (K), R/kT, leading, full <S>
   77  4.5440  15.1131  15.1146
  150  2.3326  10.8282  10.8359
  300  1.1663  7.6567  7.6859
  500  0.6998  5.9308  5.9927
Correction table: R/kT, delta (%)
  0.1  1.495e+01
  1.0  5.258e-01
  10.0  4.317e-04
chosen carrier density: 1.0e+16 cm-3
Debye length: 36.84 nm
<S> with Debye screening: 7.6801
carrier density / band density: 0.00446
degeneracy shift of <S>: -0.0652 %
chosen core radius: 0.20 nm
core-averaged / central density: 0.8868
fast permittivity (rough): 5.3
LO phonon energy (rough): 91.0 meV
polaron length: 1.447 nm
<S> with polar-lattice potential: 10.7025
<S> for permittivity 10.4: 7.0329
<S> for mass 0.22 m0: 8.0553
barrier lowering at 0.1 MV/cm: 77.87 meV
field lowering barrier by kT: 0.01102 MV/cm
mobility (rough): 1000 cm2/Vs
diffusion-limited coefficient: 1.905e-04 cm3/s
equilibrium shallow-state addition: 61.821
free plus shallow factor: 69.507
same factor from diagonalization: 69.507
its shift, smaller basis and box: -2.49e-09 %
```
